**Bandwidth of a perfect-crystal monochromator and the spacing that belongs to it**

**Premises and conventions**

A thick, perfect, non-absorbing crystal reflects X-rays from planes parallel to its surface (symmetric Bragg geometry). The electric field is perpendicular to the plane of incidence (σ polarisation). θ is the glancing angle, λ the vacuum wavelength, k = 2π/λ, and E = ħck the photon energy. Fields vary as exp[i(K·r − ωt)]. V is the volume of the unit cell, r_e = e²/(4πε₀m_e c²) is the classical electron radius, and F_H = Σ_j f_j exp(−iH·r_j) is the structure factor for the reciprocal-lattice vector H. Real dispersion corrections are contained in f_j. The bandwidth ΔE is the full energy range of total reflection at fixed θ, and E in ΔE/E is its midpoint.

The numerical example is a model crystal with the diamond structure, at E = 12 keV. Its cubic lattice parameter is assumed to be a = 3.6 Å, and its atomic scattering amplitudes are assumed to be f = 6 for forward scattering (H = 0), f = 3.0 for 111 and f = 1.6 for 333. The numbers below therefore belong to this model.

The spacing of the first-order planes is d₁₁₁ = a/√3 = 2.08 Å. For 111 and for 333, the sum over the eight identical atoms of the cell gives |F| = 4√2 f. Hence |F₁₁₁| = 17.0 and |F₃₃₃| = 9.05.

The quantity sought is the relative bandwidth of the third-order reflection, 333.

**A wrong attempt**

The following argument is wrong and ends in a wrong number.

(W1) The relative bandwidth is ΔE/E = |χ_H|/sin²θ, where χ_H is the Fourier component of the susceptibility.

(W2) For 333, |χ_H| = r_e λ²|F₃₃₃|/(πV).

(W3) The reflecting planes are the (111) planes, so sin θ = λ/(2d₁₁₁).

(W4) Therefore ΔE/E = 4r_e d₁₁₁²|F₃₃₃|/(πV) = 3.01 × 10⁻⁵, or 361 meV at 12 keV. This answer is wrong.

**The symptom**

Line W3 places the crystal at θ = 14.4°. There the path difference between neighbouring (111) planes, 2d₁₁₁ sin θ, is one wavelength, which is the condition for 111. The third order needs a path difference of three wavelengths:

2d₁₁₁ sin θ = 3λ, so θ = 48.2°.

With this angle, W1 and W2 give ΔE/E = 3.34 × 10⁻⁶. The same two lines thus give two different bandwidths, and the larger one belongs to an angle at which 333 does not satisfy its Bragg condition.

**The faulty line**

The fault is in W3. It combines the structure factor of 333 with the spacing of 111. The spacing that belongs to a reflection is d_H = 2π/|H|. Since H₃₃₃ = 3H₁₁₁,

d₃₃₃ = d₁₁₁/3 = 0.693 Å.

Bragg's law then reads λ = 2d₃₃₃ sin θ, with the order already contained in the spacing.

**Mended derivation**

*Susceptibility.* For electron density n(r), the high-frequency response is χ(r) = −e²n(r)/(ε₀m_eω²). With ω = ck, this gives k²χ(r) = −4πr_e n(r). The Fourier component of n is F_H/V, and the dispersion corrections are included by using the corrected F_H. Thus

k²χ_H = −4πr_e F_H/V. (1)

Define g = 4πr_e|F_H|/V and g₀ = 4πr_e F₀/V. Apart from dispersion corrections, neither contains the photon energy: the amplitudes f_j are taken at the fixed momentum transfer H.

*Two waves.* Let z point out of the crystal along H, and write H = |H| = 2π/d_H. Keep the incident and the diffracted wave, with amplitudes E₀ and E_H. Their common tangential wavenumber is k cos θ. Their normal components are −H/2 + q and +H/2 + q. The wave equation ∇²E + k²(1 + χ)E = 0 gives, to leading order in χ,

(δ + qH)E₀ + k²χ₋H E_H = 0,
(δ − qH)E_H + k²χ_H E₀ = 0, (2)

where δ = k² sin²θ − g₀ − H²/4. The term q² has been dropped because it is of second order in χ. Without absorption χ₋H = χ_H*, so a non-zero solution requires

q²H² = δ² − g². (3)

*Total reflection.* For |δ| < g, q is imaginary and the field decays into the crystal. Equation (2) then gives

|E_H/E₀|² = |δ + qH|²/g² = (δ² + g² − δ²)/g² = 1.

The two waves carry equal and opposite normal fluxes, so all the incident energy returns. For |δ| > g, q is real and non-zero. The two amplitudes then differ in magnitude, the selected wave carries energy inward, and reflection is partial. The edges of total reflection are therefore δ = ±g.

*Width at fixed angle.* The edge wavenumbers k₊ and k₋ obey

k±² sin²θ = H²/4 + g₀ ± g. (4)

Let k̄ = (k₊ + k₋)/2. Since k₊² − k₋² = 2k̄(k₊ − k₋),

ΔE/E = (k₊ − k₋)/k̄ = g/(k̄² sin²θ). (5)

By (1), the right side is |χ_H|/sin²θ, which confirms W1. For g₀ and g small compared with H²/4, equation (4) gives k̄ sin θ = H/2 = π/d_H to leading order. Hence

**ΔE/E = 4r_e d_H²|F_H|/(πV).** (6)

The photon energy has cancelled: |χ_H| and sin²θ are both proportional to λ². What remains is the energy dependence of the dispersion corrections in F_H. The premises are two waves, symmetric Bragg geometry, σ polarisation, no absorption, a thick crystal, and leading order in χ.

**Size of the error**

At 12 keV the model crystal gives:

| Reflection and spacing used | ΔE/E | ΔE (meV) |
|---|---|---|
| 111 with d₁₁₁ | 5.64 × 10⁻⁵ | 677 |
| 333 with d₁₁₁ (wrong) | 3.01 × 10⁻⁵ | 361 |
| 333 with d₃₃₃ | 3.34 × 10⁻⁶ | 40.1 |

The wrong value is too large by the factor (d₁₁₁/d₃₃₃)² = 9, an excess of 321 meV. This factor does not depend on the assumed lattice parameter or scattering amplitudes. For reflection order n it becomes n², because d_H = d₁/n while |F_H| is the same in both expressions. For 111 itself n = 1, and the slip has no effect.

The cancellation in (6) also covers a crystal left at the 111 angle for 12 keV. At that angle, 333 meets its Bragg condition at 36 keV. If its scattering amplitude is assumed unchanged at this energy, its relative bandwidth is again 3.34 × 10⁻⁶, and its absolute bandwidth is 120 meV. Tripling the photon energy triples ΔE and leaves ΔE/E unchanged.